# Two-hole Auger propagator of a filled Hubbard band: test program

```python
"""Two-hole Auger propagator of a filled Hubbard band.

Result under test: with repulsion U on every site, the local two-hole propagator
is the average over pair momentum K of G0_K/(1 - U*G0_K). The simpler formula
G0/(1 - U*G0), with the local G0, holds if U acts only on the core-hole site.
Symbols: t hole hopping, U hole-hole repulsion, z complex two-hole energy,
G0 propagator of two opposite-spin holes without their mutual repulsion.
Energies are in eV, propagators in 1/eV, and times in hbar/eV. Energy zero of
the lattice examples: twice the mean one-hole energy.
"""
from itertools import combinations_with_replacement
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.special import gamma, i0e, j0
from pyscf import ao2mo, gto, scf


# ---------- many-electron test from the definition ----------
def annihilators(count):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    result = []
    for p in range(count):
        op = np.eye(1)
        for q in range(count):
            factor = np.diag([1.0, -1.0]) if q < p else np.eye(2)
            op = np.kron(op, lower if q == p else factor)
        result.append(op)
    return result


def electron_hamiltonian(h, repulsion, c):
    total = np.zeros(c[0].shape, complex)
    for i in range(len(h)):
        up, down = c[2 * i], c[2 * i + 1]
        total += repulsion[i] * (up.T @ up @ down.T @ down)
        for j in range(len(h)):
            for spin in (0, 1):
                total += h[i, j] * (c[2 * i + spin].T @ c[2 * j + spin])
    return total


def free_pair_matrix(one_hole, z):
    e, v = np.linalg.eigh(one_hole)
    inverse = 1 / (z - e[:, None] - e[None, :])
    return np.einsum('ia,ja,ib,jb,ab->ij', v, v.conj(), v, v.conj(), inverse)


rng = np.random.default_rng(4)
sites = 4
h = rng.normal(size=(sites, sites)) + 1j * rng.normal(size=(sites, sites))
h = (h + h.conj().T) / 2
c = annihilators(2 * sites)
filled = np.zeros(2 ** (2 * sites), complex)
filled[-1] = 1
z_test = 0.7 + 0.8j
fock_errors = []
for repulsion in (np.array([2.0, 1.3, 2.7, 1.8]), np.array([2.0, 0, 0, 0])):
    ham = electron_hamiltonian(h, repulsion, c)
    e_filled = (filled.conj() @ ham @ filled).real
    pair = c[1] @ c[0] @ filled
    shifted = (z_test + e_filled) * np.eye(len(filled)) - ham
    direct = pair.conj() @ np.linalg.solve(shifted, pair)
    g0 = free_pair_matrix(-h.T - np.diag(repulsion), z_test)
    matrix_form = np.linalg.solve(np.eye(sites) - g0 * repulsion[None, :], g0)
    local_form = g0[0, 0] / (1 - repulsion[0] * g0[0, 0])
    assert abs(direct - matrix_form[0, 0]) < 1e-10
    fock_errors.append(abs(direct - local_form))
assert fock_errors[0] > 1e-4      # repulsion on all sites: local formula fails
assert fock_errors[1] < 1e-10     # repulsion on one site: local formula holds

# A core-hole potential leaves the filled band an eigenstate, not a band with a hole.
ham = electron_hamiltonian(h, np.full(sites, 2.0), c)
core_ham = ham - 3.0 * (c[0].T @ c[0] + c[1].T @ c[1])
number = np.rint(np.diag(sum(op.T @ op for op in c))).astype(int)
sector = np.flatnonzero(number == 2 * sites - 1)
one_hole_state = np.zeros(len(filled), complex)
one_hole_state[sector] = np.linalg.eigh(ham[np.ix_(sector, sector)])[1][:, 0]


def eigen_residual(state):
    image = core_ham @ state
    return np.linalg.norm(image - (state.conj() @ image) * state)


assert eigen_residual(filled) < 1e-10
assert eigen_residual(one_hole_state) > 1e-2


# ---------- two holes on periodic lattices ----------
def hopping_matrix(shape, t):
    index = np.arange(np.prod(shape)).reshape(shape)
    matrix = np.zeros((index.size, index.size))
    for axis in range(len(shape)):
        neighbour = np.roll(index, 1, axis).ravel()
        matrix[index.ravel(), neighbour] += t
        matrix[neighbour, index.ravel()] += t
    return matrix


def apply_pair_hamiltonian(hop, repulsion, psi):
    out = hop @ psi + (hop @ psi.T).T
    diagonal = np.arange(len(psi))
    out[diagonal, diagonal] += repulsion * psi[diagonal, diagonal]
    return out


shape, t_test, u_test, z_test = (5, 4), 0.6, 2.1, 0.9 + 0.4j
hop = hopping_matrix(shape, t_test)
n = len(hop)
pair_ham = np.kron(hop, np.eye(n)) + np.kron(np.eye(n), hop)
double = np.arange(n) * (n + 1)
pair_ham[double, double] += u_test
start = np.zeros(n * n)
start[0] = 1
direct = np.linalg.solve(z_test * np.eye(n * n) - pair_ham, start)[0]
kx, ky = [2 * np.pi * np.arange(m) / m for m in shape]
band = 2 * t_test * (np.cos(kx)[:, None] + np.cos(ky)[None, :])
k_terms = []
for a, b in np.ndindex(shape):
    partner = band[np.ix_((a - np.arange(5)) % 5, (b - np.arange(4)) % 4)]
    g0_k = np.mean(1 / (z_test - band - partner))
    k_terms.append(g0_k / (1 - u_test * g0_k))
assert abs(direct - np.mean(k_terms)) < 1e-10

# The first difference in spectral moments is the fifth.
for shape in ((5,), (4, 4), (4, 4, 4)):
    hop = csr_matrix(hopping_matrix(shape, 1.0))
    n = hop.shape[0]
    moments = []
    for repulsion in (np.full(n, 3.0), 3.0 * (np.arange(n) == 0)):
        psi = np.zeros((n, n))
        psi[0, 0] = 1
        row = []
        for order in range(6):
            row.append(psi[0, 0])
            psi = apply_pair_hamiltonian(hop, repulsion, psi)
        moments.append(row)
    difference = np.subtract(*moments)
    assert np.allclose(difference[:5], 0, atol=1e-9)
    assert abs(difference[5] - 4 * (2 * len(shape)) * 3.0) < 1e-8


# ---------- infinite hypercubic lattices ----------
def pair_momenta(points, dimension):
    momenta, weights = [], []
    for combo in combinations_with_replacement(range(points), dimension):
        count = factorial(dimension)
        for value in set(combo):
            count //= factorial(combo.count(value))
        momenta.append([(m + 0.5) * np.pi / points for m in combo])
        weights.append(count / points ** dimension)
    return np.array(momenta), np.array(weights)


def free_propagator(amplitudes, z):
    """Average of 1/(z - sum A cos q), by a time integral; rows of A are cases."""
    amplitudes, z = np.atleast_2d(amplitudes), np.atleast_1d(z)
    end = 30 / z.imag.min()
    span = np.abs(z.real).max() + amplitudes.sum(axis=1).max()
    panels = int(end * span / 8) + 1
    x, w = np.polynomial.legendre.leggauss(16)
    width = end / panels
    time = ((np.arange(panels)[:, None] + (x + 1) / 2) * width).ravel()
    weight = np.tile(w * width / 2, panels)
    decay = np.ones((len(amplitudes), len(time)))
    for column in amplitudes.T:
        decay *= j0(column[:, None] * time)
    return -1j * (np.exp(1j * z[:, None] * time) * weight) @ decay.T


def local_propagators(t, u, z, points, dimension=3):
    """Return the Hubbard-lattice result and the local-formula result."""
    momenta, weights = pair_momenta(points, dimension)
    g0_k = free_propagator(4 * t * np.abs(np.cos(momenta / 2)), z)
    g0 = free_propagator(np.full((1, 2 * dimension), 2 * t), z)[:, 0]
    return (g0_k / (1 - u * g0_k)) @ weights, g0 / (1 - u * g0)


width_band = 1.0
t = width_band / 12
u_zinc, u_weak = 10.0, 9 * t

# Time integral against a direct momentum sum.
mesh, shift = 40, np.array([3, 8, 14])
k = 2 * np.pi * np.arange(mesh) / mesh
big_k = 2 * np.pi * shift / mesh
axis_energy = [2 * t * (np.cos(k) + np.cos(q - k)) for q in big_k]
total = (axis_energy[0][:, None, None] + axis_energy[1][None, :, None]
         + axis_energy[2][None, None, :])
z_test = 0.4 + 0.3j
summed = np.mean(1 / (z_test - total))
assert abs(summed - free_propagator(4 * t * np.abs(np.cos(big_k / 2)),
                                    z_test)[0, 0]) < 1e-8

# Error of the local formula at fixed Z*t^2 = 1: falls roughly as 1/Z.
coordination_error = {}
for dimension in (3, 6):
    pair_g = local_propagators(1 / np.sqrt(2 * dimension), 1.0, 1 + 2j, 4, dimension)
    coordination_error[2 * dimension] = abs(pair_g[0][0] - pair_g[1][0])
assert 0.3 < coordination_error[12] / coordination_error[6] < 0.7


def lanczos(hop, repulsion, steps=30):
    n = hop.shape[0]
    previous, psi = np.zeros((n, n)), np.zeros((n, n))
    psi[0, 0] = 1
    alpha, beta = [], []
    for step in range(steps):
        new = apply_pair_hamiltonian(hop, repulsion, psi)
        alpha.append(np.sum(psi * new))
        new -= alpha[-1] * psi + (beta[-1] * previous if beta else 0)
        beta.append(np.linalg.norm(new))
        previous, psi = psi, new / beta[-1]
    return np.diag(alpha) + np.diag(beta[:-1], 1) + np.diag(beta[:-1], -1)


cubic = csr_matrix(hopping_matrix((8, 8, 8), t))
on_core = (np.arange(512) == 0).astype(float)
z_test = u_weak + 0.3j
formulas = local_propagators(t, u_weak, z_test, 8)
for profile, formula in zip((np.ones(512), on_core), formulas):
    chain = lanczos(cubic, u_weak * profile)
    direct = np.linalg.inv(z_test * np.eye(len(chain)) - chain)[0, 0]
    assert abs(direct - formula[0]) < 1e-4


# ---------- bound pairs above the continuum ----------
log_step = 0.1
laplace_s = np.exp(np.arange(-35, 70, log_step))


def above_edge(amplitudes, gap, power=0):
    """Average of power!/(E - sum A cos q)^(power+1) at E = sum A + gap."""
    product = np.prod(i0e(np.asarray(amplitudes)[:, None] * laplace_s), axis=0)
    return log_step * np.sum(laplace_s ** (power + 1)
                             * np.exp(-gap * laplace_s) * product)


def bound_pair(amplitudes, u):
    gap = brentq(lambda g: u - 1 / above_edge(amplitudes, g), 0, 2 * u, xtol=1e-13)
    return np.sum(amplitudes) + gap, 1 / (u ** 2 * above_edge(amplitudes, gap, 1))


def amplitudes_at(momentum):
    return 4 * t * np.abs(np.cos(np.asarray(momentum) / 2))


local_amplitudes = np.full(6, 2 * t)
momenta, k_weights = pair_momenta(10, 3)


def pair_band(u):
    poles = np.array([bound_pair(amplitudes_at(q), u) for q in momenta])
    weight = k_weights @ poles[:, 1]
    centre = k_weights @ (poles[:, 0] * poles[:, 1]) / weight
    bottom = bound_pair(amplitudes_at([np.pi] * 3), u)[0]
    top = bound_pair(amplitudes_at([0.0] * 3), u)[0]
    return bottom, top, centre, weight


zinc_bottom, zinc_top, zinc_centre, zinc_weight = pair_band(u_zinc)
weak_bottom, weak_top, weak_centre, weak_weight = pair_band(u_weak)
local_pole, local_weight = bound_pair(local_amplitudes, u_zinc)

levels, vectors = np.linalg.eigh(lanczos(cubic, u_zinc * on_core))
near = np.abs(levels - local_pole) < 1e-3
assert abs(levels[-1] - local_pole) < 1e-6
assert abs(np.sum(vectors[0, near] ** 2) - local_weight) < 1e-6
relative = 2 * cubic.toarray()
relative[0, 0] += u_zinc
assert abs(np.linalg.eigvalsh(relative)[-1] - zinc_top) < 1e-7
assert abs(zinc_bottom - u_zinc) < 1e-8 and abs(weak_bottom - u_weak) < 1e-8
second_order_width = 24 * t ** 2 / u_zinc
assert abs((zinc_top - zinc_bottom) / second_order_width - 1) < 0.02

threshold_lattice = 1 / above_edge(np.full(3, 4 * t), 0)
threshold_local = 1 / above_edge(local_amplitudes, 0)
watson = (np.sqrt(6) / (96 * np.pi ** 3)
          * np.prod(gamma(np.array([1, 5, 7, 11]) / 24)))
assert abs(threshold_lattice / (4 * t / watson) - 1) < 1e-7
edge_average = sum(w * above_edge(amplitudes_at(q), 12 * t - amplitudes_at(q).sum())
                   for q, w in zip(momenta, k_weights))
assert abs(edge_average * threshold_local - 1) < 5e-3
assert threshold_lattice < u_weak < threshold_local
assert all(u_weak * above_edge(amplitudes_at(q), 0) > 1 for q in momenta)


# ---------- broadened spectra ----------
def compare_spectra(u, energies, half_width, points=10):
    lattice, local = local_propagators(t, u, energies + 1j * half_width, points)
    lattice, local = -lattice.imag / np.pi, -local.imag / np.pi
    misplaced = 0.5 * np.trapezoid(np.abs(lattice - local), energies) \
        if hasattr(np, 'trapezoid') else \
        0.5 * np.trapz(np.abs(lattice - local), energies)
    return misplaced, energies[np.argmax(lattice)], energies[np.argmax(local)], \
        lattice.max(), local.max()


core_width, weak_half_width = 0.6, 0.05
zinc_spectra = compare_spectra(u_zinc, np.linspace(-4, 16, 401), core_width / 2)
weak_grid = np.linspace(-2, 3, 501)
weak_spectra = compare_spectra(u_weak, weak_grid, weak_half_width)
coarse = compare_spectra(u_weak, weak_grid, weak_half_width, 7)
assert abs(coarse[0] - weak_spectra[0]) < 5e-3
assert weak_spectra[0] > 10 * zinc_spectra[0]

# ---------- effects left out of the one-orbital model ----------
atom = gto.M(atom='Zn 0 0 0', charge=2, basis='def2-svp', verbose=0)
field = scf.RHF(atom)
field.kernel()
assert field.converged
d_orbitals = field.mo_coeff[:, 9:14]
eri = ao2mo.kernel(atom, d_orbitals, compact=False).reshape(5, 5, 5, 5)
hartree = const.physical_constants['Hartree energy in eV'][0]
coulomb = hartree * eri.transpose(0, 2, 1, 3).reshape(25, 25)
swap = np.eye(25).reshape(5, 5, 5, 5).transpose(1, 0, 2, 3).reshape(25, 25)
terms = np.linalg.eigvalsh(coulomb + 1000 * swap)
triplets, singlets = terms[:10] + 1000, terms[10:] - 1000
for group in (triplets[:7], triplets[7:], singlets[:5], singlets[5:14]):
    assert np.ptp(group) < 1e-3
bare_repulsion = np.trace(coulomb) / 25
term_3f, term_1g, term_1s = triplets[0], singlets[5], singlets[14]

distance = 0.27e-9
density = 2 * np.sqrt(2) / distance ** 3
fermi = const.hbar ** 2 * (3 * np.pi ** 2 * density) ** (2 / 3) / (2 * const.m_e)
screening = np.sqrt(2 * const.epsilon_0 * fermi / (3 * density * const.e ** 2))
neighbour_bare = const.e / (4 * np.pi * const.epsilon_0 * distance)
neighbour_screened = neighbour_bare * np.exp(-distance / screening)
band_depth, temperature, spin_orbit = 9.0, 300.0, 0.3
log_holes = -band_depth * const.e / (const.k * temperature) / np.log(10)

print('ROUGH ZINC-LIKE INPUTS')
print(f'one-hole band width: {width_band:.1f} eV')
print(f'hole hopping t: {t:.5f} eV')
print(f'on-site repulsion U: {u_zinc:.1f} eV')
print(f'core-level full width: {core_width:.1f} eV')
print('ZINC-LIKE RESULTS')
print(f'two-hole continuum edges: -/+ {12*t:.2f} eV')
print(f'local-formula pole energy: {local_pole:.5f} eV')
print(f'local-formula pole weight: {local_weight:.5f}')
print(f'lattice pair energy at K=(pi,pi,pi): {zinc_bottom:.5f} eV')
print(f'lattice pair energy at K=0: {zinc_top:.5f} eV')
print(f'lattice pair band width: {zinc_top-zinc_bottom:.5f} eV')
print(f'second-order width 24 t^2/U: {second_order_width:.5f} eV')
print(f'lattice pair centroid: {zinc_centre:.5f} eV')
print(f'lattice total pair weight: {zinc_weight:.5f}')
print(f'weight misplaced by local formula: {zinc_spectra[0]:.2e}')
print('WEAK-REPULSION MODEL, SAME BAND')
print(f'repulsion U = 9t: {u_weak:.3f} eV')
print(f'U binding pairs at every K: {threshold_lattice:.4f} eV')
print(f'U for a split-off line in local formula: {threshold_local:.4f} eV')
print(f'pair energy at K=(pi,pi,pi): {weak_bottom:.4f} eV')
print(f'pair energy at K=0: {weak_top:.4f} eV')
print(f'total weight of bound pairs: {weak_weight:.3f}')
print(f'Lorentzian half width used: {weak_half_width:.2f} eV')
print(f'lattice spectrum peak: {weak_spectra[1]:.2f} eV')
print(f'local-formula spectrum peak: {weak_spectra[2]:.2f} eV')
print(f'lattice peak height: {weak_spectra[3]:.3f} 1/eV')
print(f'local-formula peak height: {weak_spectra[4]:.3f} 1/eV')
print(f'weight misplaced by local formula: {weak_spectra[0]:.3f}')
print('CHECK VALUES')
print(f'Fock-space error, U on all sites: {fock_errors[0]:.2e} 1/eV')
print(f'Fock-space error, U on one site: {fock_errors[1]:.1e} 1/eV')
print(f'local-formula error, Z=6, Z t^2=1 eV^2: {coordination_error[6]:.2e} 1/eV')
print(f'local-formula error, Z=12, Z t^2=1 eV^2: {coordination_error[12]:.2e} 1/eV')
print('NEGLECTED EFFECTS')
print(f'free Zn2+ Hartree-Fock mean 3d repulsion: {bare_repulsion:.2f} eV')
print(f'free Zn2+ 1G minus 3F: {term_1g-term_3f:.2f} eV')
print(f'free Zn2+ 1S minus 1G: {term_1s-term_1g:.2f} eV')
print(f'3d spin-orbit splitting (rough input): {spin_orbit:.1f} eV')
print(f'neighbour distance (rough input): {distance*1e9:.2f} nm')
print(f'Thomas-Fermi screening length: {screening*1e9:.4f} nm')
print(f'neighbour repulsion, bare: {neighbour_bare:.2f} eV')
print(f'neighbour repulsion, screened (order of magnitude only): {neighbour_screened:.3f} eV')
print(f'band depth below Fermi level (rough input): {band_depth:.0f} eV')
print(f'temperature: {temperature:.0f} K')
print(f'log10 of thermal hole occupation: {log_holes:.0f}')
print('success')
```

Running it gives:

```
ROUGH ZINC-LIKE INPUTS
one-hole band width: 1.0 eV
hole hopping t: 0.08333 eV
on-site repulsion U: 10.0 eV
core-level full width: 0.6 eV
ZINC-LIKE RESULTS
two-hole continuum edges: -/+ 1.00 eV
local-formula pole energy: 10.00834 eV
local-formula pole weight: 0.99917
lattice pair energy at K=(pi,pi,pi): 10.00000 eV
lattice pair energy at K=0: 10.01668 eV
lattice pair band width: 0.01668 eV
second-order width 24 t^2/U: 0.01667 eV
lattice pair centroid: 10.00834 eV
lattice total pair weight: 0.99917
weight misplaced by local formula: 3.63e-05
WEAK-REPULSION MODEL, SAME BAND
repulsion U = 9t: 0.750 eV
U binding pairs at every K: 0.6595 eV
U for a split-off line in local formula: 0.8953 eV
pair energy at K=(pi,pi,pi): 0.7500 eV
pair energy at K=0: 1.0227 eV
total weight of bound pairs: 0.811
Lorentzian half width used: 0.05 eV
lattice spectrum peak: 0.85 eV
local-formula spectrum peak: 0.88 eV
lattice peak height: 3.365 1/eV
local-formula peak height: 4.310 1/eV
weight misplaced by local formula: 0.080
CHECK VALUES
Fock-space error, U on all sites: 1.40e-01 1/eV
Fock-space error, U on one site: 4.8e-16 1/eV
local-formula error, Z=6, Z t^2=1 eV^2: 9.88e-04 1/eV
local-formula error, Z=12, Z t^2=1 eV^2: 4.38e-04 1/eV
NEGLECTED EFFECTS
free Zn2+ Hartree-Fock mean 3d repulsion: 29.47 eV
free Zn2+ 1G minus 3F: 3.51 eV
free Zn2+ 1S minus 1G: 5.15 eV
3d spin-orbit splitting (rough input): 0.3 eV
neighbour distance (rough input): 0.27 nm
Thomas-Fermi screening length: 0.0506 nm
neighbour repulsion, bare: 5.33 eV
neighbour repulsion, screened (order of magnitude only): 0.026 eV
band depth below Fermi level (rough input): 9 eV
temperature: 300 K
log10 of thermal hole occupation: -151
success
```
